**False interface-state density from a phase error**

A small phase error δ makes a trap-free MOS capacitor report a density KδC_m/q before oxide correction and KδC_s(1 + C_s/C_ox)/q after it. Here C_m, C_s and C_ox are the measured, silicon and oxide capacitances per area, q is the elementary charge, and K = 2.485 is the inverse peak height of the trap loss function. The program asserts that the linear trap response agrees with time integration of the nonlinear rate equation, and that the continuum loss agrees with a sum over energy. It also asserts both false-density formulas against a complete complex network, the near-additivity of false and true densities, and the rise of a series-resistance error with frequency. Further assertions cover the band bending, the averages over potential fluctuations and the tunnelling integral. For 1 mrad and 0.5 µF/cm² the output shows 7.8e9 cm⁻² eV⁻¹ before correction and 2.4e10 cm⁻² eV⁻¹ after it for a 3 nm oxide. With a true density of 2e10 cm⁻² eV⁻¹, an error of −1 mrad makes the extracted density negative.

## Numerical verification

```python
"""False interface-trap density produced by a phase error in MOS admittance data.

Result under test, for a small phase error delta (rad):
    raw:             D_false = K * delta * Cm / q
    oxide removed:   D_false = K * delta * Cs * (1 + Cs/Cox) / q
Cm  measured capacitance, Cox oxide capacitance, Cs silicon capacitance (F/cm^2)
K   inverse peak height of ln(1+x^2)/(2x), x = angular frequency * trap time
q   elementary charge (C); densities D are in cm^-2 eV^-1
Positive delta multiplies the admittance G + j*omega*C by exp(-j*delta).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q = const.e
eps0 = const.epsilon_0 / 100.0             # F/cm
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0   # rough usual permittivities
temperature = 300.0
vt = const.k * temperature / q             # thermal voltage, V

# Inputs of the example
delta = 1e-3                # rad
cm = 0.5e-6                 # F/cm^2
tox_nm = 3.0
doping = 2e18               # cm^-3
cross_section = 1e-16       # cm^2, rough
thermal_speed = 1e7         # cm/s, rough
area = 1e-4                 # cm^2
good_dit = 2e10             # cm^-2 eV^-1


def trap_response(f0, x):
    """Occupancy change per unit change of band bending in kT."""
    return f0 * (1 - f0) / (1 + 1j * x * f0)


def loss(x):
    """Gp/omega divided by q*D for a continuum of traps."""
    return np.log1p(x**2) / (2 * x)


# Single trap: integrate the nonlinear rate equation and lock in to the drive
f_test, x_test, drive = 0.3, 2.0, 1e-3


def rate(theta, f):
    capture = np.exp(drive * np.cos(theta)) * (1 - f)
    emission = (1 - f_test) / f_test * f
    return (capture - emission) / x_test


angles = 20 * np.pi + np.arange(400) * 2 * np.pi / 400
run = solve_ivp(rate, (0, 22 * np.pi), [f_test], method="DOP853",
                t_eval=angles, rtol=1e-10, atol=1e-13)
assert run.success
locked = 2 * np.mean(run.y[0] * np.exp(-1j * angles)) / drive
assert abs(locked / trap_response(f_test, x_test) - 1) < 1e-4

# Continuum: sum single-trap losses over energy (in kT)
for x in (0.3, 2.0, 15.0):
    summed = quad(lambda e: -trap_response(1 / (1 + np.exp(e)), x).imag,
                  -40, 40, limit=300, points=[0.0])[0]
    assert abs(summed / loss(x) - 1) < 1e-6

peak = minimize_scalar(lambda x: -loss(x), bounds=(0.5, 6), method="bounded",
                       options={"xatol": 1e-9})
x_peak, K = peak.x, -1 / peak.fun

# Capacitances and the two estimates
cox = eps_ox / (tox_nm * 1e-7)
cs = cm * cox / (cox - cm)
raw_false = K * delta * cm / q
corrected_false = K * delta * cs * (1 + cs / cox) / q


# Silicon surface: integrate the space charge, with optional incomplete
# ionisation (binding = 0 means that every acceptor is ionised)
def surface(binding):
    if binding == 0:
        bulk = doping
    else:
        bulk = doping * (np.sqrt(1 + 4 * binding) - 1) / (2 * binding)

    def charge(psi):
        holes = bulk * np.exp(-psi / vt)
        return q * (doping / (1 + binding * holes / doping) - holes)

    def capacitance(psi):
        integral = quad(charge, 0, psi, epsabs=0, epsrel=1e-9, limit=200)[0]
        return eps_si * charge(psi) / np.sqrt(2 * eps_si * integral)

    psi = brentq(lambda p: capacitance(p) - cs, 0.1, 0.8)
    return psi, bulk * np.exp(-psi / vt), bulk / doping


psi_s, holes_s, _ = surface(0.0)
psi_depletion = vt + q * eps_si * doping / (2 * cs**2)
assert abs(psi_s / psi_depletion - 1) < 2e-3
tau = 1 / (cross_section * thermal_speed * holes_s)
omega_peak = x_peak / tau
f_peak = omega_peak / (2 * np.pi)


# Complete network, phase error and removal of the oxide
def network(omega, dit):
    x = omega * tau
    trap_c = q * dit * np.arctan(x) / x
    y_si = 1j * omega * (cs + trap_c) + omega * q * dit * loss(x)
    return 1 / (1 / y_si + 1 / (1j * omega * cox))


def remove_oxide(y, omega):
    return 1 / (1 / y - 1 / (1j * omega * cox))


def extracted(error, dit):
    omega = np.logspace(-1.5, 1.5, 6001) / tau
    y = network(omega, dit) * np.exp(-1j * error)
    return K * np.max(remove_oxide(y, omega).real / omega) / q


y_bad = network(omega_peak, 0.0) * np.exp(-1j * delta)
assert abs(K * y_bad.real / omega_peak / q / raw_false - 1) < 1e-5
assert abs(extracted(delta, 0.0) / corrected_false - 1) < 1e-4
g_m, c_m = y_bad.real, y_bad.imag / omega_peak
usual = omega_peak * g_m * cox**2 / (g_m**2 + omega_peak**2 * (cox - c_m)**2)
assert abs(usual / (remove_oxide(y_bad, omega_peak).real / omega_peak) - 1) < 1e-8

no_error = extracted(0.0, good_dit)
plus_error = extracted(delta, good_dit)
minus_error = extracted(-delta, good_dit)
assert abs(no_error / good_dit - 1) < 1e-4
# The trap capacitance changes the false part slightly, hence 2 percent
assert abs((plus_error - no_error) / corrected_false - 1) < 0.02
assert abs((no_error - minus_error) / corrected_false - 1) < 0.02

# A series resistance imitates a phase error that rises with frequency
r_area = delta / (omega_peak * cm)         # ohm cm^2
for multiple in (1.0, 10.0):
    w = multiple * omega_peak
    y_r = 1 / (1 / network(w, 0.0) + r_area)
    density = K * remove_oxide(y_r, w).real / w / q
    assert abs(density / (multiple * corrected_false) - 1) < 2e-3

# Gaussian fluctuations of surface potential (standard deviation in kT)
nodes, weights = np.polynomial.hermite.hermgauss(100)


def averaged_loss(x, spread):
    shifted = x * np.exp(np.sqrt(2) * spread * nodes)
    return np.sum(weights * loss(shifted)) / np.sqrt(np.pi)


def fluctuation_factor(spread):
    best = minimize_scalar(lambda u: -averaged_loss(np.exp(u), spread),
                           bounds=(-1, 4), method="bounded")
    direct = quad(lambda v: loss(np.exp(best.x + v))
                  * np.exp(-v**2 / (2 * spread**2))
                  / (spread * np.sqrt(2 * np.pi)),
                  -9 * spread, 9 * spread, limit=300)[0]
    assert abs(direct / -best.fun - 1) < 1e-4
    return -1 / best.fun


K1, K2 = fluctuation_factor(1.0), fluctuation_factor(2.0)

# Direct tunnelling: metal-like electrodes, mean barrier, rough parameters.
# The 3.1 eV barrier is that of the conduction band. The Fermi level at this
# surface lies about 0.8 eV lower, so the conductance is an upper estimate.
width = eps_si / cs
depletion_charge = np.sqrt(2 * q * eps_si * doping * (psi_s - vt))
v_ox = depletion_charge / cox
field = v_ox / (tox_nm * 1e-7) / 1e6       # MV/cm
barrier, tunnel_mass = 3.1, 0.4
mean_barrier = barrier - v_ox / 2
thickness = tox_nm * 1e-9
kappa = np.sqrt(2 * tunnel_mass * const.m_e * mean_barrier * q) / const.hbar
quantum = 2 * q**2 / const.h
g_tunnel = quantum / (2 * np.pi) * np.exp(-2 * kappa * thickness) * (
    kappa / (2 * thickness) + 1 / (4 * thickness**2))
k_unit = np.sqrt(kappa / thickness)
g_direct = quantum / (2 * np.pi) * k_unit**2 * quad(
    lambda s: s * np.exp(-2 * thickness * np.sqrt(kappa**2 + (s * k_unit)**2)),
    0, 12, epsabs=0, epsrel=1e-9, limit=200)[0]
assert abs(g_direct / g_tunnel - 1) < 1e-6
g_tunnel_cm = g_tunnel / 1e4               # S/cm^2
g_false = omega_peak * cm * delta

# Incomplete ionisation: isolated acceptor level, rough band density.
# At this doping the effective binding energy is smaller than 45 meV, so the
# computed shift of the peak frequency is an upper estimate.
level, degeneracy, nv = 0.045, 4.0, 3e19
binding = degeneracy * doping / nv * np.exp(level / vt)
psi_frozen, holes_frozen, ionised = surface(binding)

# Extra effective oxide, minority carriers, needed phase accuracy
cox_thick = eps_ox / ((tox_nm + 0.4) * 1e-7)
false_thick = raw_false / (1 - cm / cox_thick)**2
ni = 1e10
minority_ratio = ni**2 / holes_s**2
needed_mrad = 1e9 / corrected_false * delta * 1e3

# Contrast: 0.5 uF/cm^2 is now the oxide capacitance
cox2, doping2, psi2 = 0.5e-6, 1e17, 0.30
cs2 = np.sqrt(q * eps_si * doping2 / (2 * (psi2 - vt)))
cm2 = cs2 * cox2 / (cs2 + cox2)
raw2 = K * delta * cm2 / q
corrected2 = K * delta * cs2 * (1 + cs2 / cox2) / q
assert raw2 < raw_false and corrected2 > raw2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("phase error", delta * 1e3, "mrad")
show("measured capacitance Cm", cm * 1e6, "uF/cm2")
show("temperature", temperature, "K")
show("thermal voltage", vt * 1e3, "mV")
show("oxide thickness", tox_nm, "nm")
show("acceptor density", doping, "cm^-3")
show("peak position omega*tau", x_peak)
show("peak height Gp/(omega q D)", 1 / K)
show("factor K", K)
show("false G/omega, raw", delta * cm * 1e9, "nF/cm2")
show("false density, raw", raw_false, "cm^-2 eV^-1", 3)
show("false density, raw, with factor 2.5", 2.5 * delta * cm / q,
     "cm^-2 eV^-1", 3)
show("oxide capacitance Cox", cox * 1e6, "uF/cm2")
show("silicon capacitance Cs", cs * 1e6, "uF/cm2")
show("oxide correction multiplier", corrected_false / raw_false)
show("false density, oxide removed", corrected_false, "cm^-2 eV^-1", 3)
show("band bending", psi_s, "V", 3)
show("depletion width", width * 1e7, "nm", 3)
show("surface hole density", holes_s, "cm^-3", 3)
show("capture cross section (rough)", cross_section, "cm2")
show("thermal speed (rough)", thermal_speed, "cm/s")
show("trap time", tau * 1e6, "us", 3)
show("peak frequency", f_peak / 1e3, "kHz", 3)
show("true density of good interface", good_dit, "cm^-2 eV^-1")
show("extracted with +1 mrad", plus_error, "cm^-2 eV^-1", 3)
show("extracted with -1 mrad", minus_error, "cm^-2 eV^-1", 3)
show("phase accuracy for 1e9 cm^-2 eV^-1", needed_mrad, "mrad", 3)
show("gate area", area, "cm2")
show("device capacitance", cm * area * 1e12, "pF")
show("equivalent series resistance at peak", r_area / area, "ohm", 3)
show("equivalent delay at peak", delta / omega_peak * 1e9, "ns", 3)
show("K with 1 kT potential fluctuation", K1, "", 3)
show("K with 2 kT potential fluctuation", K2, "", 3)
show("oxide voltage", v_ox, "V", 3)
show("oxide field", field, "MV/cm", 3)
show("conduction-band tunnel barrier (rough)", barrier, "eV")
show("tunnel mass (rough)", tunnel_mass, "electron masses")
show("tunnel conductance, upper estimate", g_tunnel_cm, "S/cm2", 2)
show("false conductance at peak", g_false, "S/cm2", 3)
show("tunnel / false conductance, upper estimate", g_tunnel_cm / g_false, "", 2)
show("ionised bulk fraction, 45 meV level", ionised, "", 2)
show("peak frequency ratio, incomplete/full ionisation",
     holes_frozen / holes_s, "", 2)
show("false density with 0.4 nm more oxide", false_thick, "cm^-2 eV^-1", 3)
show("surface electron/hole ratio", minority_ratio, "", 2)
show("contrast: oxide capacitance", cox2 * 1e6, "uF/cm2")
show("contrast: oxide thickness", eps_ox / cox2 * 1e7, "nm", 3)
show("contrast: acceptor density", doping2, "cm^-3")
show("contrast: band bending", psi2, "V")
show("contrast: silicon capacitance", cs2 * 1e6, "uF/cm2", 3)
show("contrast: measured capacitance", cm2 * 1e6, "uF/cm2", 3)
show("contrast: false density, raw", raw2, "cm^-2 eV^-1", 3)
show("contrast: false density, oxide removed", corrected2, "cm^-2 eV^-1", 3)
print("finished without a failed check")
```

Running it gives:

```
phase error: 1 mrad
measured capacitance Cm: 0.5 uF/cm2
temperature: 300 K
thermal voltage: 25.85 mV
oxide thickness: 3 nm
acceptor density: 2e+18 cm^-3
peak position omega*tau: 1.98
peak height Gp/(omega q D): 0.4024
factor K: 2.485
false G/omega, raw: 0.5 nF/cm2
false density, raw: 7.76e+09 cm^-2 eV^-1
false density, raw, with factor 2.5: 7.8e+09 cm^-2 eV^-1
oxide capacitance Cox: 1.151 uF/cm2
silicon capacitance Cs: 0.884 uF/cm2
oxide correction multiplier: 3.126
false density, oxide removed: 2.42e+10 cm^-2 eV^-1
band bending: 0.238 V
depletion width: 11.7 nm
surface hole density: 1.99e+14 cm^-3
capture cross section (rough): 1e-16 cm2
thermal speed (rough): 1e+07 cm/s
trap time: 5.02 us
peak frequency: 62.8 kHz
true density of good interface: 2e+10 cm^-2 eV^-1
extracted with +1 mrad: 4.43e+10 cm^-2 eV^-1
extracted with -1 mrad: -4.31e+09 cm^-2 eV^-1
phase accuracy for 1e9 cm^-2 eV^-1: 0.0412 mrad
gate area: 0.0001 cm2
device capacitance: 50 pF
equivalent series resistance at peak: 50.7 ohm
equivalent delay at peak: 2.53 ns
K with 1 kT potential fluctuation: 3.07
K with 2 kT potential fluctuation: 4.22
oxide voltage: 0.326 V
oxide field: 1.09 MV/cm
conduction-band tunnel barrier (rough): 3.1 eV
tunnel mass (rough): 0.4 electron masses
tunnel conductance, upper estimate: 4e-06 S/cm2
false conductance at peak: 0.000197 S/cm2
tunnel / false conductance, upper estimate: 0.02
ionised bulk fraction, 45 meV level: 0.55
peak frequency ratio, incomplete/full ionisation: 0.47
false density with 0.4 nm more oxide: 3.01e+10 cm^-2 eV^-1
surface electron/hole ratio: 2.5e-09
contrast: oxide capacitance: 0.5 uF/cm2
contrast: oxide thickness: 6.91 nm
contrast: acceptor density: 1e+17 cm^-3
contrast: band bending: 0.3 V
contrast: silicon capacitance: 0.174 uF/cm2
contrast: measured capacitance: 0.129 uF/cm2
contrast: false density, raw: 2e+09 cm^-2 eV^-1
contrast: false density, oxide removed: 3.64e+09 cm^-2 eV^-1
finished without a failed check
```
